Kroemer's Capacitance-Voltage Formula for the Band Offset of an Isotype Heterojunction

**1. Definitions and conventions**

Atomic units are used in the algebra, so the elementary charge is 1 and energies and potentials share one unit. The permittivity is ε = κ/4π, with κ the relative permittivity. The thermal energy is written kT.

A metal contact lies at x = 0. Layer 1 fills 0 < x < x_j and layer 2 lies beyond x_j. Both are n-type, with donor density N(x) equal to N₁ or N₂. A fixed sheet of charge σ per area sits at x_j. Let u(x) be the electrostatic energy of an electron. The conduction edge is

E_c = u in layer 1, E_c = u + ΔE in layer 2.

Thus ΔE is E_c2 − E_c1 at equal electrostatic potential; it is positive when the deep layer has the higher edge. The electron Fermi level in the semiconductor is the zero of energy. With n the electron density, Poisson's equation is

u″ = ρ/ε, ρ = N − n + σ δ(x − x_j). (1)

The sign is that of an electron: positive charge curves u upward. A reverse bias V > 0 raises the metal side, so with a fixed contact barrier Φ_B

u(0) = Φ_B + V. (2)

Deep in layer i the crystal is neutral and E_c = δ_i. Hence u(∞) = δ₂ − ΔE.

Let Q be the integral of ρ over the semiconductor. Since u′(∞) = 0, integrating (1) gives u′(0) = −Q/ε. The capacitance per area is C = dQ/dV. From it one forms the apparent depth and the apparent density:

x̂ = ε/C, n̂ = 2/[ε d(C⁻²)/dV]. (3)

**2. The theorem**

Assumptions:

(a) The electron Fermi level is flat in the semiconductor, and holes are absent.

(b) Φ_B and σ do not change with bias, and all charge that moves along the bias sweep also follows the measuring signal. The measured C is then the slope of the static curve Q(V).

(c) Both layers have the same ε, and all donors are ionised.

(d) At the first bias, a, the depletion edge lies in layer 1, with a neutral region between it and the junction. At the last bias, b, the edge lies in layer 2, and layer 1 and the junction are empty of electrons.

The neutral region in (d) must be many screening lengths wide. Terms that decay exponentially with its width, or with the band bending over kT, are dropped.

**Theorem.** With integrals running from x̂_a to x̂_b,

σ = −∫ (N − n̂) dx, (4)

ΔE = (1/ε) ∫ (N − n̂)(x − x_j) dx + (δ₂ + Π₂/N₂) − (δ₁ + Π₁/N₁), (5)

where Π_i is the pressure of the electron gas in bulk layer i. For Boltzmann carriers with effective band densities N_c1 and N_c2 this is Kroemer's formula:

ΔE = (1/ε) ∫ (N − n̂)(x − x_j) dx + kT ln[N_c2 N₁/(N_c1 N₂)]. (6)

In SI units, 1/ε in (5) and (6) becomes e²/(κε₀), and σ in (4) is counted in elementary charges.

**3. What the apparent profile measures**

**Lemma 1.** Between two biases,

∫ n̂ dx̂ = Q_b − Q_a, ∫ x̂ n̂ dx̂ = ε(V_b − V_a). (7)

Proof. From (3), C⁻² = x̂²/ε², so d(C⁻²)/dV = 2x̂(dx̂/dV)/ε². Therefore

n̂ = ε/(x̂ dx̂/dV) = C dV/dx̂ = dQ/dx̂.

This is the first identity. For the second, x̂ n̂ dx̂ = x̂ dQ = (ε/C) C dV = ε dV. ∎

No depletion approximation has entered. The zeroth moment of the apparent profile is a charge difference and its first moment is a voltage difference, even where n̂ is a poor picture of n.

**Lemma 2.** At each point let n depend only on E_c at that point, with n decreasing and convex in E_c; the law may differ between the layers. Then x̂ grows with Q, and

1/n̂ = (1/ε²) ∫ n″ U³ dx > 0, n″ = d²n/dE_c², (8)

where U solves U″ = KU with K = −(1/ε) dn/dE_c, U′(0) = −1 and U(∞) = 0.

Proof. Change Q by dQ and write du = (dQ/ε)U. Linearising (1) gives the equation for U, and u′(0) = −Q/ε gives U′(0) = −1. At the metal du(0) = dV, so U(0) = ε dV/dQ = x̂. Next, (UU′)′ = U′² + KU² > 0 while UU′ → 0 at infinity. Hence UU′ < 0 everywhere, U has no zero, and U′(0) = −1 makes it positive.

Let W = dU/dQ. Differentiating the equation for U,

W″ = KW + (dK/dQ)U, W′(0) = 0, W(∞) = 0.

Multiply this by U, subtract W times the equation for U, and integrate:

[UW′ − WU′] from 0 to ∞ = ∫ (dK/dQ) U² dx.

The left side is W(0)U′(0) = −W(0). On the right, dK/dQ = −(1/ε)n″ du/dQ = −n″U/ε². So W(0) = (1/ε²)∫n″U³dx, and W(0) = dx̂/dQ = 1/n̂. ∎

A Boltzmann gas has n″ = n/(kT)² > 0. A three-dimensional parabolic Fermi gas is convex as well, because −dn/dE_c grows with band filling.

Equation (8) shows that n̂ is a weighted response, not a local density. Take a uniform Boltzmann layer at flat band. Then U = L exp(−x/L) with L² = εkT/N, and

1/n̂ = (1/ε²)(N/(kT)²) L³ (L/3) = 1/(3N).

The apparent density is three times the true one. Under deep depletion the same layer gives n̂ = N, as the next lemma shows.

**4. The depletion edge**

**Lemma 3.** Let a uniform layer with donors N be depleted at its left end and neutral deep inside. If the charge to the right of the left end is q and w = q/N, the total band bending is

Δu = N w²/(2ε) + Π/N. (9)

Proof. Multiply u″ = (N − n)/ε by u′ and integrate from the neutral region. At fixed temperature the pressure obeys dΠ/dE_c = −n, because raising the band edge lowers the local chemical potential by the same amount. Hence

u′²/2 = (1/ε)[N(u − u_bulk) + Π(u) − Π_bulk].

At the depleted end Π(u) is negligible and u′ = −q/ε. Thus q²/(2ε) = N Δu − Π_bulk; division by N gives (9). ∎

The second term is the correction for the soft edge. It equals kT for a Boltzmann gas, whatever N is, and this is why it can cancel between two layers.

**5. Proof of the theorem**

Bias a. At a point x_m in the neutral part of layer 1, u′(x_m) = 0. The total charge beyond x_m, including σ and its screening charge, is therefore zero. All of Q_a belongs to the edge in layer 1, and with w_a = Q_a/N₁ Lemma 3 gives

Φ_B + V_a − δ₁ = N₁w_a²/(2ε) + Π₁/N₁. (10)

Differentiation gives dV/dQ = w_a/ε, so x̂_a = w_a.

Bias b. Choose a depleted point x_d in layer 2 and write the charge beyond it as N₂(w_b − x_d), which defines w_b. Then

Q_b = ∫₀^{w_b} N dx + σ. (11)

Lemma 3, applied from x_d onward, gives

u(x_d) − u(∞) = N₂(w_b − x_d)²/(2ε) + Π₂/N₂.

Between 0 and x_d there are no electrons. Integration by parts, with u′(x_d) = −N₂(w_b − x_d)/ε, gives

u(0) − u(x_d) = −x_d u′(x_d) + ∫₀^{x_d} x u″ dx
= N₂x_d(w_b − x_d)/ε + (1/ε)[∫₀^{x_d} N x dx + σx_j].

In the sum of the two, the terms with N₂(w_b − x_d) combine:

(w_b − x_d)²/2 + x_d(w_b − x_d) = (w_b² − x_d²)/2.

This is the integral of x from x_d to w_b. The arbitrary point x_d drops out, and with u(0) − u(∞) = Φ_B + V_b − δ₂ + ΔE,

Φ_B + V_b − δ₂ + ΔE = (1/ε)[∫₀^{w_b} N x dx + σx_j] + Π₂/N₂. (12)

By (11) and (12), dV/dQ = N₂w_b dw_b/(ε N₂dw_b) = w_b/ε, so x̂_b = w_b. The limits of the apparent profile and of the donor integrals coincide.

Subtract Q_a = N₁w_a from (11) and use the first identity in (7):

∫ n̂ dx = ∫ N dx + σ.

This is (4). Subtract (10) from (12), solve for ΔE, and replace V_b − V_a by the second identity in (7):

ΔE = (1/ε)[∫ (N − n̂) x dx + σx_j] + (δ₂ + Π₂/N₂) − (δ₁ + Π₁/N₁).

Inserting (4) for σ moves the origin of the moment to x_j, which gives (5). For Boltzmann carriers δ_i = kT ln(N_ci/N_i) and Π_i/N_i = kT. The pressures cancel and the difference of the δ_i is the logarithm in (6). ∎

**Remark 1: the junction region.** The proof uses the carrier law at the two bulk edges and nowhere else. A different density of states near the junction changes n and n̂ but not the moments, provided (a), (b) and (d) hold. The same reasoning covers quantum confinement in the accumulation layer. If a carrier law outside Lemma 2, for instance a nonlocal one, made x̂ non-monotonic, the integrals would have to be taken along the sweep as integrals over dQ.

**Remark 2: the true profile.** Let n₀(x) be the carrier density when u(0) = δ₁, so that the metal causes no bending. The total charge vanishes, hence ∫(N − n₀)dx = −σ. Integrating (1) by parts gives

(1/ε) ∫ (N − n₀)(x − x_j) dx = u(0) − u(∞) = ΔE − (δ₂ − δ₁).

For Boltzmann carriers this equals the moment in (6). The true and apparent profiles then share their zeroth and first moments. For other statistics the first moments, divided by ε, differ by Π₂/N₂ − Π₁/N₁.

**6. Relaxing the assumptions on the bulk**

**Weak degeneracy.** Put r = N/N_c and z = exp(−δ/kT). To second order in z,

r = z − z²/2^{3/2}, Π/(N_c kT) = z − z²/2^{5/2}.

Inversion gives z = r + r²/2^{3/2}. Therefore δ/kT = −ln r − r/2^{3/2} and Π/(N kT) = 1 + r/2^{5/2}, so that

δ + Π/N = kT[−ln r + 1 − r/2^{5/2}]. (13)

To this order, (5) exceeds (6) by kT(r₁ − r₂)/2^{5/2}.

**Neutral donors.** Let the ionised density be N/(1 + g e^η), with η = −E_c/kT and g containing the spin weight and the binding energy. The derivative of kT ln(1 + g e^η) with respect to E_c is minus the neutral fraction. Electrons and neutral donors together thus act as a gas of pressure Π + N kT ln(1 + g e^η). Lemma 3 holds with this pressure, N stays the total donor density, and δ follows from neutrality. The donors must still exchange electrons fast enough to satisfy (b).

**Unequal permittivities.** Define s(x) = ∫₀ˣ dx′/ε(x′). Since (εu′)′ = ρ, integration by parts in s replaces x/ε by s throughout. The depth follows from s(x̂) = 1/C, the density from (3) with the local ε, and

ΔE = ∫ (N − n̂)(s − s_j) dx + (δ₂ + Π₂/N₂) − (δ₁ + Π₁/N₁). (14)

**7. A worked example**

The parameters are modelled on GaAs on AlGaAs: κ = 12.9, the GaAs value, in both layers, Γ-valley masses 0.067 and 0.090, donors 3×10¹⁶ and 2×10¹⁶ cm⁻³, x_j = 500 nm, a barrier of 0.80 eV and 300 K. The inputs to be recovered are ΔE = 0.22 eV and σ = −4×10¹⁰ cm⁻². The nonlinear Poisson equation with Fermi-Dirac carriers was solved for 0 to 10 V. The resulting C(V) is synthetic, so the example tests the inversion and does not predict the offset of the real junction.

The apparent depth runs from 183.09 to 819.93 nm. The window covers 316.91 nm of layer 1 and 319.93 nm of layer 2, whose donors add up to

9.507×10¹¹ + 6.399×10¹¹ = 1.5906×10¹² cm⁻².

The charge moment of n̂ is 1.5506×10¹² cm⁻². The difference gives σ = −4.0×10¹⁰ cm⁻², as put in.

For the first moment, κ gives e²/(κε₀) = 1.40272 eV nm. The donor part is

1.40272 × ½ × (2×10⁻⁵ × 319.93² − 3×10⁻⁵ × 316.91²) = −0.6774 eV,

with densities in nm⁻³. By (7), the apparent part is the bias change less x_j times the charge moment:

10.0000 − 1.40272 × 500 × 0.015506 = −0.8753 eV.

Their difference is 0.1979 eV. The logarithm adds 25.85 meV × ln[(6.775/4.352)(3/2)] = 21.9 meV. Kroemer's formula returns 0.2198 eV. The missing 0.18 meV is the degeneracy correction: (13) gives 25.85 × (0.0689 − 0.0295)/5.657 = 0.18 meV. Halving the mesh spacing to 0.50 nm changed the moment by less than 0.001 meV, as did doubling the bias step.

The apparent profile peaks at 4.7×10¹⁶ cm⁻³ at 486 nm, whereas the true carriers at 0 V peak at 1.3×10¹⁷ cm⁻³ next to the junction. Beyond it the apparent minimum is 6.4×10¹⁵ cm⁻³ and the true one 4.7×10¹³ cm⁻³ at the junction itself (4.8×10¹³ at the nearest mesh node). These true densities are semiclassical. The notch is only about 40 meV deep, and quantum confinement would lower the peak to roughly 1×10¹⁷ cm⁻³ and move it some 5 nm into layer 1; by Remark 1 the moments are unaffected. Yet in a run with Boltzmann carriers the first moments of the apparent and true profiles agree, at 198.07 meV. There (8) also reproduced n̂ to 2 parts in 10⁶ away from the ends of the sweep.

Further tests changed one feature at a time, apart from the first, which also made σ positive:

- An offset of −0.10 eV was recovered as −0.1000 eV.
- Cutting N_c to one fifth in the last 10 nm of layer 1 changed the carrier density by up to 66 % of its peak. The recovered offset stayed at 0.2200 eV, as Remark 1 requires.
- With a light mass in layer 1, so that N₁/N_c1 = 1.2, the logarithm alone gave 0.2147 eV and (5) gave 0.2200 eV.
- With donors bound by 6 meV, the logarithm alone gave 0.2220 eV and the full edge terms 0.2200 eV.

**8. Where the result fails, and by how much**

**Window.** Opening the window at the first bias step inside 200, 100 and 50 nm before the junction, which is up to 1 nm closer, gives errors of −0.13, −3.9 and −16.6 meV; at exactly those distances they are −0.13, −3.8 and −16.4 meV. The screening length L of layer 1 is 24.8 nm. The tails of the depletion edge and of the junction overlap by an amount proportional to exp(−d/L) at separation d, which shifts the constant in the first integral of Lemma 3. So n̂ − N falls in the same way, and the omitted first moment varies as (d + L)exp(−d/L). This predicts ratios of about 31 and 4.5 between successive errors; the computed ones are 29 and 4.3.

**Donor density.** A relative error α in N₂ changes the first moment by αN₂(x̂_b − x_j)²/(2ε) and the logarithm by about −αkT. For 1 % the sum is 14.4 − 0.3 = 14.1 meV, and (4) shifts σ by −6.4×10⁹ cm⁻², or 16 % of its size. A relative error α in N₁ changes the first moment by −αN₁(x_j − x̂_a)²/(2ε) and the logarithm by about +αkT; for 1 % the sum is about −21 meV. Each energy error grows as the square of the window length in its own layer, so the window should extend no further on either side than (d) demands.

**Junction depth.** When the assumed x_j moves, the donor step moves too, but there the weight x − x_j is zero. To first order

∂ΔE/∂x_j = −(1/ε) ∫ (N − n̂) dx = σ/ε,

here −0.56 meV/nm. With no sheet charge the offset is insensitive to x_j to this order.

**Permittivity.** With κ = 12.0 in layer 2, (14) gives 0.2200 eV. Using 12.9 throughout with the true donor densities gives 0.332 eV, an error of 0.11 eV. If N₂ is read from the plateau of n̂ with the same wrong κ, the product κN₂ is still right and the first moment is unchanged. What remains is kT ln(12.9/12.0) = 1.9 meV in the logarithm, less the 0.18 meV of degeneracy. The computed offset is accordingly 0.2217 eV.

**The real junction.** An offset of roughly 0.2 eV is the right size for GaAs against AlGaAs with about 30 % aluminium. At that composition the L and X valleys of AlGaAs lie only about 0.10 and 0.15 eV above the Γ valley. With rough valley masses these gaps raise N_c2 by about 40 %, which adds about 9 meV to the logarithm in (6). The size depends exponentially on the Γ–L gap: parameter sets in common use put it between about 0.06 and 0.12 eV, which gives about 27 to 6 meV. The example leaves these valleys out. The peak field of the example, 0.295 MV/cm, stays below a rough breakdown field of 0.4 MV/cm. A triangular-barrier estimate of tunnelling at the contact gives a factor of 2×10⁻¹⁹ for electrons at the Fermi level of the metal; thermal emission over the barrier, thermally assisted tunnelling and leakage through defects are not included. The more serious limits are uniform doping and assumption (b). An error of 3 % in N₂ alone shifts the offset by about 40 meV, and one of 3 % in N₁ alone by about 60 meV the other way. In AlGaAs some donors form deep centres. Even if they responded quickly, they would break full ionisation: donors in layer 2 bound by 50 to 120 meV, with spin weight 2, raise δ₂ + Π₂/N₂ by 8 to 40 meV, which (6) misses and the neutral-donor pressure of Section 6 supplies. In practice such centres also exchange electrons slowly. They may follow the bias sweep but not the measuring signal, and then C is no longer dQ/dV, the first identity in (7) fails, and neither (4) nor (5) can be trusted. The size of that error depends on the density and speed of the centres and is not estimated here. The full set of computed values is in the numerical output.

Calculated quantities

```
temperature 300 K, kT 25.85 meV
junction depth 500 nm, contact barrier 0.80 eV
donors N1 3.0e+16, N2 2.0e+16 cm^-3
masses 0.067, 0.090 m_e; permittivity 12.9
Nc1 4.352e+17, Nc2 6.775e+17 cm^-3
Debye length, layer 1: 24.8 nm
input offset 0.2200 eV
input sheet -4.000e+10 cm^-2
V (V), C (nF/cm^2), x_app (nm), n_app (1e16 cm^-3):
   0.00   62.385   183.09   3.0000
   2.00   31.865   358.44   3.0167
   4.00   24.592   464.46   4.0289
   5.00   22.952   497.64   4.1551
   6.00   19.306   591.61   0.6410
   8.00   15.693   727.81   2.0000
  10.00   13.930   819.93   2.0000
apparent peak 4.718e+16 cm^-3 at 486.1 nm
true peak 1.318e+17 cm^-3 at 499.8 nm
apparent minimum 6.388e+15 cm^-3 at 587.8 nm
true minimum beyond junction 4.818e+13 cm^-3
charge moment 1.55060e+12, charge change 1.55060e+12 cm^-2
first moment as bias 10.00000 V, bias change 10.00000 V
edge at 0 V: Q/N1 183.089 nm, eps/C 183.089 nm
bending at 0 V 0.73149 eV, edge formula 0.73149 eV
first-moment energy 197.89 meV
logarithmic term 21.93 meV
Kroemer offset 0.21982 eV
offset with pressure terms 0.22000 eV
recovered sheet -4.0000e+10 cm^-2
mesh shift (1.00 to 0.50 nm) 0.0009 meV
shift on doubling the bias step 0.0003 meV
error, window opens 50 nm early: -16.617 meV
error, window opens 100 nm early: -3.874 meV
error, window opens 200 nm early: -0.133 meV
Boltzmann run, Kroemer offset 0.22000 eV
Boltzmann first moment: apparent 198.073, true 198.074 meV
response formula, largest relative error 1.6e-06
reversed run (input -0.10 eV): -0.09999 eV
degenerate run, N1/Nc1 1.195
  logarithm only 0.21472 eV, with pressure 0.21999 eV
neutral donors (6 meV binding): log only 0.22196 eV
  with full edge terms 0.22000 eV
junction Nc cut to 0.2 over 10 nm: offset 0.22000 eV
  largest carrier change 65.6 % of peak
layer-2 permittivity 12.0: correct use 0.22001 eV
  one permittivity, true donors 0.33231 eV
  one permittivity, plateau donors 0.22169 eV
1 % donor error in layer 2 shifts offset 14.10 meV
junction-depth sensitivity -0.5611 meV/nm
peak field 0.295 MV/cm, rough breakdown 0.4 MV/cm
contact tunnelling exponent 43.0, factor 2.2e-19
```
